# Does freeze-and-thaw define unique subsystem densities?: test program

```python
"""
RESULT UNDER TEST: with the exact nonadditive kinetic functional the subsystem
energy depends only on the total density, so freeze-and-thaw keeps whichever
admissible partition its start selects. An approximate functional may select
isolated partitions, but need not do so, and need not select only one.

Model: 4 electrons (2 in A, 2 in B) on a 1D finite-difference lattice with
hard walls, a central barrier and soft-Coulomb Hartree repulsion, no xc.
n = electrons per lattice point (density times spacing); n0 = ground density;
K = one-electron kinetic matrix; U = repulsion matrix; ext = external potential.
Ts = noninteracting kinetic energy; vW = von Weizsaecker; TF = Thomas-Fermi.
All internal quantities are in atomic units.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10

M = 40
box_ang, barrier_ev, width_ang, soft_ang = 5.0, 30.0, 0.5, 0.5
L = box_ang / ANG
h = L / (M + 1)
x = (np.arange(1, M + 1) - (M + 1) / 2) * h
K = (np.diag(np.full(M, 1 / h**2))
     - np.diag(np.full(M - 1, 0.5 / h**2), 1)
     - np.diag(np.full(M - 1, 0.5 / h**2), -1))
ext = barrier_ev / EV * np.exp(-(x * ANG / width_ang)**2)
U = 1 / np.sqrt((x[:, None] - x[None, :])**2 + (soft_ang / ANG)**2)

# Smoothing change of variables that speeds up the orbital minimizations
k_val, k_vec = eigh(K)
P = (k_vec / np.sqrt(k_val + 0.3)) @ k_vec.T
P_inv = (k_vec * np.sqrt(k_val + 0.3)) @ k_vec.T
neutral = 2 * k_vec[:, 0]**2


def distance(a, b):
    """Integrated absolute density difference, in electrons."""
    return np.abs(a - b).sum()


def potential_part(n):
    return ext @ n + 0.5 * n @ U @ n


def t_vw(n):
    root = np.sqrt(n)
    return root @ K @ root


def t_tf(n):
    return np.pi**2 / 24 * np.sum(n**3) / h**2


def response(v):
    """Two doubly occupied orbitals: eigenvalue sum, density, response."""
    e, c = eigh(K + np.diag(v))
    n = 2 * (c[:, :2]**2).sum(axis=1)
    chi = np.zeros((M, M))
    for i in range(2):
        pair = c[:, i:i + 1] * c[:, 2:]
        chi += 4 * (pair / (e[i] - e[2:])) @ pair.T
    return 2 * e[:2].sum(), n, chi


last_v = np.zeros(M)


def invert(n):
    """Ts[n] and its potential, by concave maximization over potentials."""
    global last_v
    v = last_v.copy()
    band, nv, chi = response(v)
    value = band - v @ n
    for _ in range(60):
        miss = nv - n
        if np.abs(miss).max() < 1e-12:
            break
        dv = -np.linalg.solve(chi - np.ones((M, M)) / M, miss)
        dv *= min(1.0, 5.0 / np.abs(dv).max())
        step = 1.0
        while True:
            band, nv, chi = response(v + step * dv)
            trial = band - (v + step * dv) @ n
            if trial > value - 1e-11 or step < 1e-4:
                break
            step /= 2
        v = v + step * dv
        value = trial
    if np.abs(nv - n).max() < 1e-9:
        last_v = v.copy()
    return value, v


def exact_energy(active, frozen):
    n = active + frozen
    ts, vs = invert(n)
    return ts + potential_part(n), ext + U @ n - vs


def vw_energy(active, frozen):
    n = active + frozen
    root = np.sqrt(n)
    return t_vw(n) + potential_part(n), ext + U @ n + (K @ root) / root


def tf_rest(active, frozen):
    """Everything except the kinetic energy of the active orbital."""
    n = active + frozen
    pref = np.pi**2 / 8 / h**2
    energy = (t_vw(frozen) + potential_part(n)
              + pref * np.sum(active * frozen * n))
    return energy, ext + U @ n + pref * (2 * active * frozen + frozen**2)


def tf_energy(a, b):
    return t_vw(a) + tf_rest(a, b)[0]


def relax(functional, frozen, guess, own_kinetic=False, electrons=2):
    """Minimize over the density of one orbital, other subsystem frozen."""
    def objective(y):
        u = P @ y
        norm = u @ u
        energy, g = functional(electrons * u**2 / norm, frozen)
        grad = 2 * electrons * u / norm * (g - g @ u**2 / norm)
        if own_kinetic:
            ku = K @ u
            t = u @ ku / norm
            energy += electrons * t
            grad += 2 * electrons * (ku - t * u) / norm
        return energy, P @ grad
    start = np.sqrt(guess / guess.sum())
    res = minimize(objective, P_inv @ start, jac=True, method="L-BFGS-B",
                   options=dict(maxiter=1500, maxfun=2500, maxcor=30,
                                ftol=1e-15, gtol=1e-9))
    u = P @ res.x
    return electrons * u**2 / (u @ u), res.fun


def freeze_thaw_tf(b, mirror=False):
    """Alternate the two TF-embedded minimizations until nothing moves.
    mirror=True removes rounding noise that breaks reflection symmetry."""
    a = neutral.copy()
    for cycle in range(1, 401):
        old_a, old_b = a, b
        a = relax(tf_rest, b, a, True)[0]
        if mirror:
            a = (a + a[::-1]) / 2
        b = relax(tf_rest, a, b, True)[0]
        if mirror:
            b = (b + b[::-1]) / 2
        change = distance(a, old_a) + distance(b, old_b)
        if change < 3e-6:
            break
    assert change < 1e-5
    return a, b, tf_energy(a, b), cycle


# Reference: ordinary self-consistent solution for all four electrons
n0 = 2 * neutral
for _ in range(3000):
    v_total = ext + U @ n0
    band, new, _chi = response(v_total)
    if np.abs(new - n0).max() < 1e-12:
        break
    n0 = n0 + 0.2 * (new - n0)
assert np.abs(new - n0).max() < 1e-11
ts0 = band - v_total @ n0
E0 = ts0 + potential_part(n0)
ts_inv, vs0 = invert(n0)
assert abs(ts_inv - ts0) < 1e-9

print(f"Box length {box_ang:.2f} angstrom, lattice points {M}")
print(f"Barrier {barrier_ev:.1f} eV, width {width_ang:.2f} angstrom")
print(f"Soft-Coulomb length {soft_ang:.2f} angstrom")
print(f"Reference energy E0 = {E0*EV:.6f} eV = {E0:.8f} hartree")
print(f"Reference kinetic energy Ts = {ts0*EV:.4f} eV")

# Fractions of n0 given to A; the odd terms keep two electrons in A
fractions = {
    "localized": 0.5 - 0.4 * np.tanh(x * ANG / 0.5),
    "reversed": 0.5 + 0.4 * np.tanh(x * ANG / 0.5),
    "shared": np.full(M, 0.5),
    "striped": 0.5 - 0.4 * np.sin(6 * np.pi * x / L),
}
left = slice(0, M // 2)

print("EXACT functional: A electrons on left, Ts_nad (eV), E-E0 (eV)")
exact_A, split_tf = {}, {}
for name, f in fractions.items():
    b_start = (1 - f) * n0
    a, e_first = relax(exact_energy, b_start, neutral)
    b, e_second = relax(exact_energy, a, neutral)
    assert distance(a, n0 - b_start) < 1e-4
    assert distance(b, b_start) < 2e-4
    assert abs(e_first - E0) < 1e-8 and abs(e_second - E0) < 1e-8
    exact_A[name] = a
    t_nad = invert(a + b)[0] - t_vw(a) - t_vw(b)
    print(f"  {name:9s} {a[left].sum():.4f} {t_nad*EV:10.4f}"
          f" {(e_second-E0)*EV:10.1e}")

    # The embedded one-electron problem must have A as its ground state
    a_ref = f * n0
    root = np.sqrt(a_ref)
    vs_a = -(K @ root) / root
    orbital = eigh(K + np.diag(ext + U @ n0 + vs_a - vs0))[1][:, 0]
    assert distance(2 * orbital**2, a_ref) < 1e-4

    # Partition dependence of TF at the fixed total density n0
    split_tf[name] = tf_energy(a_ref, b_start)
    law = (t_tf(n0) - ts0) - sum(t_tf(p) - t_vw(p) for p in (a_ref, b_start))
    assert abs(split_tf[name] - E0 - law) < 1e-8

d_exact = distance(exact_A["localized"], exact_A["shared"])
assert d_exact > 0.1
print(f"Localized-shared difference of A: {d_exact:.4f} electrons")

# Embedding potential against a numerical derivative of Ts_nad
a_ref = fractions["striped"] * n0
b_ref = n0 - a_ref
direction = n0 * np.sin(2 * np.pi * x / L)
eps = 1e-4


def nonadditive(a):
    return invert(a + b_ref)[0] - t_vw(a) - t_vw(b_ref)


numeric = (nonadditive(a_ref + eps * direction)
           - nonadditive(a_ref - eps * direction)) / (2 * eps)
root = np.sqrt(a_ref)
formula = direction @ (-(K @ root) / root - vs0)
assert abs(numeric - formula) < 1e-5
print(f"Ts_nad slope: numerical {numeric*EV:.5f}, formula {formula*EV:.5f} eV")

# A frozen density that exceeds n0 somewhere blocks the first half-step
packet = np.exp(-((x * ANG + 1.25) / 0.4)**2)
packet *= 2 / packet.sum()
excess = np.maximum(packet - n0, 0).sum()
assert excess > 0.01
a, e_block = relax(exact_energy, packet, neutral)
b, e_thaw = relax(exact_energy, a, neutral)
assert e_block > E0 + 1e-4
assert E0 - 1e-8 < e_thaw < e_block
print(f"Inadmissible start: B exceeds total by {excess:.4f} electrons")
print(f"  E-E0 after A relaxed {(e_block-E0)*EV:.5f} eV")
print(f"  E-E0 after B thawed  {(e_thaw-E0)*EV:.5f} eV")

# The TF coefficient from an explicit sum over plane waves on a unit ring
m = np.arange(-100, 101)
ring = np.sum((2 * np.pi * m)**2)
assert abs(ring / (np.pi**2 / 24 * (2 * m.size)**3) - 1) < 1e-4

print("TF energy minus E0 at the SAME total density n0 (eV)")
for name, value in split_tf.items():
    print(f"  {name:9s} {(value-E0)*EV:10.4f}")
assert max(split_tf.values()) - min(split_tf.values()) > 0.01

print("TF freeze-and-thaw: A electrons on left, energy (eV), cycles")
tf = {}
for name, f in fractions.items():
    tf[name] = freeze_thaw_tf((1 - f) * n0, mirror=(name == "shared"))
    a, b, energy, cycles = tf[name]
    print(f"  {name:9s} {a[left].sum():.4f} {energy*EV:12.5f} {cycles:4d}")
a_loc, b_loc, e_loc, _ = tf["localized"]
a_sym, b_sym, e_sym, _ = tf["shared"]
assert distance(tf["reversed"][0][::-1], a_loc) < 1e-3
assert distance(a_loc, a_loc[::-1]) > 0.5
assert min(distance(tf["striped"][0], a_loc),
           distance(tf["striped"][0], a_loc[::-1])) < 1e-3
assert abs(tf["striped"][2] - e_loc) < 1e-6
assert e_sym > e_loc + 1e-3

# The symmetric solution is stationary but unstable to a small nudge
assert distance(relax(tf_rest, b_sym, a_sym, True)[0], a_sym) < 1e-4
assert distance(relax(tf_rest, a_sym, b_sym, True)[0], b_sym) < 1e-4
nudged = b_sym * (1 + 0.02 * np.tanh(x * ANG / 0.5))
e_nudged = freeze_thaw_tf(nudged)[2]
assert abs(e_nudged - e_loc) < 1e-6
print(f"Symmetric minus localized TF energy {(e_sym-e_loc)*EV:.5f} eV")
print(f"Energy after 2 percent nudge {e_nudged*EV:.5f} eV")

# An approximation that leaves the partition free: vW, one orbital each
n_w, E_w = relax(lambda a, z: (potential_part(a), ext + U @ a),
                 np.zeros(M), neutral, True, electrons=4)
assert E_w < E0 - 1e-3
print(f"vW total energy {E_w*EV:.5f} eV, minus E0 {(E_w-E0)*EV:.5f} eV")
print("vW freeze-and-thaw: A electrons on left, E-E_vW (eV)")
vw_A = []
for name in ("localized", "shared"):
    b_start = (1 - fractions[name]) * n_w
    a, _ = relax(vw_energy, b_start, neutral)
    b, energy = relax(vw_energy, a, neutral)
    assert distance(a, n_w - b_start) < 1e-3
    assert distance(b, b_start) < 2e-3
    assert abs(energy - E_w) < 1e-7
    vw_A.append(a)
    print(f"  {name:9s} {a[left].sum():.4f} {(energy-E_w)*EV:10.1e}")
assert distance(*vw_A) > 0.1

print("ALL CHECKS PASSED")
```

Printed output:

```
Box length 5.00 angstrom, lattice points 40
Barrier 30.0 eV, width 0.50 angstrom
Soft-Coulomb length 0.50 angstrom
Reference energy E0 = 132.859764 eV = 4.88250626 hartree
Reference kinetic energy Ts = 21.8423 eV
EXACT functional: A electrons on left, Ts_nad (eV), E-E0 (eV)
  localized 1.7573     1.0638    9.7e-13
  reversed  0.2427     1.0638    8.7e-13
  shared    1.0000     1.5744    9.4e-13
  striped   0.9531   -19.3218    9.2e-13
Localized-shared difference of A: 1.5146 electrons
Ts_nad slope: numerical -13.90266, formula -13.90266 eV
Inadmissible start: B exceeds total by 0.6705 electrons
  E-E0 after A relaxed 17.05444 eV
  E-E0 after B thawed  0.00000 eV
TF energy minus E0 at the SAME total density n0 (eV)
  localized     3.6814
  reversed      3.6814
  shared       10.8949
  striped      27.9777
TF freeze-and-thaw: A electrons on left, energy (eV), cycles
  localized 1.9714    132.73284    6
  reversed  0.0286    132.73284    6
  shared    1.0000    141.38651   33
  striped   0.0286    132.73284    9
Symmetric minus localized TF energy 8.65367 eV
Energy after 2 percent nudge 132.73284 eV
vW total energy 131.02905 eV, minus E0 -1.83071 eV
vW freeze-and-thaw: A electrons on left, E-E_vW (eV)
  localized 1.7479    1.7e-13
  shared    1.0000    2.4e-14
ALL CHECKS PASSED
```
